# Three azimuthal variants of a 2mm silicide face on silicon (111): verification in Python

```python
# Result under test: a film face of point group F = 2mm that shares one mirror
# with Si(111), point group G = 3m, has |G|/|S| = 6/2 = 3 azimuthal variants,
# where S is the set of operations common to substrate and laid-down film.
# Frame: x = Si[1-10], y = Si[11-2], z = Si[111] (face normal). Lengths in nm.
# Film: PtSi-like Pnma crystal, a along x, c along -y, b along z (rough values).
import itertools
import numpy as np
from scipy import constants as const


def rotation(deg):
    t = np.radians(deg)
    return np.array([[np.cos(t), -np.sin(t), 0], [np.sin(t), np.cos(t), 0], [0, 0, 1.0]])


def mirror(line_deg):
    t = np.radians(2 * line_deg)
    return np.array([[np.cos(t), np.sin(t), 0], [np.sin(t), -np.cos(t), 0], [0, 0, 1.0]])


def is_symmetry(op, crystal, fixed_termination=False):
    """Does op, followed by some translation, map the atoms onto themselves?
    With fixed_termination the translation must not shift the surface plane."""
    cell, atoms, species, period = crystal
    lattice_map = cell @ op.T @ np.linalg.inv(cell)
    if np.abs(lattice_map - np.round(lattice_map)).max() > 1e-6:
        return False
    images = atoms @ lattice_map
    for target in atoms[species == species[0]]:
        shift = target - images[0]
        height = (shift @ cell)[2] / period
        if fixed_termination and abs(height - round(height)) > 1e-6:
            continue
        diff = (images + shift)[:, None] - atoms[None]
        diff -= np.round(diff)
        match = (np.abs(diff) < 1e-6).all(axis=2) & (species[:, None] == species[None])
        if match.any(axis=1).all():
            return True
    return False


candidates = [rotation(15 * k) for k in range(24)] + [mirror(7.5 * k) for k in range(24)]


def face_group(crystal, fixed_termination=False):
    return [op for op in candidates if is_symmetry(op, crystal, fixed_termination)]


def coset(op, film_group):
    return frozenset(tuple((np.round(op @ f, 5) + 0.0).ravel()) for f in film_group)


def orbit(group, film_group, start=np.eye(3)):
    return {coset(g @ start, film_group) for g in group}


# ---------- crystals ----------
a_si = const.physical_constants['lattice parameter of silicon'][0] * 1e9
frame = np.array([[1, -1, 0] / np.sqrt(2), [1, 1, -2] / np.sqrt(6), [1, 1, 1] / np.sqrt(3)])
si_cell = a_si / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) @ frame.T
d111 = a_si / np.sqrt(3)
silicon = (si_cell, np.array([[0, 0, 0], [0.25, 0.25, 0.25]]), np.array([14, 14]), d111)
s110 = a_si / np.sqrt(2)
s112 = a_si * np.sqrt(1.5)
top_layer = (np.array([[s110, 0, 0], [s110 / 2, s110 * np.sqrt(3) / 2, 0], [0, 0, 1.0]]),
             np.zeros((1, 3)), np.array([14]), 1.0)

a, b, c = 0.56, 0.36, 0.59
film_cell = np.array([[a, 0, 0], [0, 0, b], [0, -c, 0]])
sites, numbers = [], []
for z_number, x, z in ((78, 0.01, 0.19), (14, 0.18, 0.58)):
    sites += [[x, .25, z], [x + .5, .25, .5 - z], [-x, .75, -z], [.5 - x, .75, z + .5]]
    numbers += [z_number] * 4
sites, numbers = np.array(sites) % 1.0, np.array(numbers)
film = (film_cell, sites, numbers, b)

# ---------- groups found from the atoms ----------
G = face_group(silicon)
G_fixed = face_group(silicon, True)
G_top = face_group(top_layer)
F = face_group(film)
F_fixed = face_group(film, True)


def count_rotations(group):
    return sum(np.linalg.det(op) > 0 for op in group)


assert (len(G), count_rotations(G)) == (6, 3) and len(G_fixed) == 6
assert (len(F), count_rotations(F)) == (4, 2)
assert (len(G_top), count_rotations(G_top)) == (12, 6)
assert (len(F_fixed), count_rotations(F_fixed)) == (2, 1)

# ---------- orbit counted by a pair-vector fingerprint of the rotated film ----------
shifts = np.array(list(itertools.product(range(-4, 5), repeat=3)))
pair_vectors = (sites[None, :, None] - sites[:, None, None] + shifts[None, None]) @ film_cell
pair_weights = np.broadcast_to((numbers[:, None] * numbers[None])[:, :, None],
                               pair_vectors.shape[:3])
near = np.linalg.norm(pair_vectors, axis=3) < 0.93
pair_vectors, pair_weights = pair_vectors[near], pair_weights[near]
probe = np.array([0.31, 0.17, 0.12])


def fingerprint(op):
    distance2 = ((pair_vectors @ op.T - probe) ** 2).sum(axis=1)
    return (pair_weights * np.exp(-distance2 / 0.15 ** 2)).sum()


def count_distinct(values):
    values = np.sort(values)
    return 1 + int((np.diff(values) > 1e-7 * np.abs(values).max()).sum())


scan = []
for phi in (0, 7, 15, 30, 45, 60, 75, 90):
    R = rotation(phi)
    stabiliser = sum(is_symmetry(R.T @ g @ R, film) for g in G)
    counted = count_distinct([fingerprint(g @ R) for g in G])
    assert counted * stabiliser == len(G)
    assert counted == (3 if phi % 30 == 0 else 6)
    scan.append((phi, stabiliser, counted))

variants = orbit(G, F)
assert len(variants) == 3
assert not (variants & orbit(G, F, rotation(90)))      # the two alignments are separate
assert orbit(G, F, rotation(30)) == orbit(G, F, rotation(90))
top_count = count_distinct([fingerprint(g) for g in G_top])
assert top_count == 3
fixed_count = len(orbit(G, F_fixed))
fixed_count_90 = len(orbit(G, F_fixed, rotation(90)))
assert (fixed_count, fixed_count_90) == (6, 3)


def axis_azimuths(group, start):
    angles = []
    for g in group:
        v = g @ start @ np.array([1.0, 0, 0])
        angles.append(round(float(np.degrees(np.arctan2(v[1], v[0]))) % 180, 4) % 180)
    return sorted(set(angles))


azimuths = axis_azimuths(G, np.eye(3))
assert np.allclose(azimuths, [0, 60, 120])

# ---------- miscut: keep only operations that preserve the miscut direction ----------


def split_by_miscut(direction):
    kept = [g for g in G if np.allclose(g @ direction, direction)]
    parts = set()
    for g in G:
        parts.add(frozenset(orbit(kept, F, g)))
    return sorted(len(p) for p in parts)


split_112 = split_by_miscut(np.array([0, 1.0, 0]))
split_110 = split_by_miscut(np.array([1.0, 0, 0]))
assert split_112 == [1, 2] and split_110 == [1, 1, 1]

# ---------- model interface energy of a film patch on a Si half-crystal ----------
cells = np.array(list(itertools.product(range(-11, 12), repeat=3)))
si_atoms = np.vstack([(cells + s) @ si_cell for s in silicon[1]])
keep = (si_atoms[:, 2] < 1e-6) & (si_atoms[:, 2] > -0.4)
keep &= np.hypot(si_atoms[:, 0], si_atoms[:, 1]) < 2.03
si_atoms = si_atoms[keep]
flat = np.array([[i, 0, j] for i in range(-4, 5) for j in range(-4, 5)])
patch = ((sites[:, None] + flat[None]) @ film_cell).reshape(-1, 3)
patch_weight = np.repeat(np.where(numbers == 78, 1.0, 0.5), len(flat))
patch += np.array([0.10, 0.07, 0.25 - 0.25 * b])
inside = np.hypot(patch[:, 0], patch[:, 1]) < 1.21
patch, patch_weight = patch[inside], patch_weight[inside]


def patch_energy(op):
    r = np.linalg.norm((patch @ op.T)[:, None] - si_atoms[None], axis=2)
    return (patch_weight[:, None] * np.exp(-r / 0.05)).sum()


e0 = patch_energy(np.eye(3))
same = max(abs(patch_energy(g) / e0 - 1) for g in G)
other = abs(patch_energy(rotation(90)) / e0 - 1)
assert same < 1e-10 and other > 1e-6

# ---------- pole figure ----------


def pole_azimuths(h, l):
    found = set()
    for g in G:
        for sh, sl in itertools.product((1, -1), repeat=2):
            q = g @ np.array([sh * h / a, -sl * l / c, 0])
            found.add(round(float(np.degrees(np.arctan2(q[1], q[0]))) % 360, 4) % 360)
    return np.array(sorted(found))


def relative_amplitude(hkl):
    return abs((numbers * np.exp(2j * np.pi * sites @ np.array(hkl))).sum()) / numbers.sum()


poles_211, poles_011 = pole_azimuths(2, 1), pole_azimuths(0, 1)
alpha = np.degrees(np.arctan(a / (2 * c)))
expected = np.sort([(60 * k + s * alpha) % 360 for k in range(6) for s in (1, -1)])
assert len(poles_211) == 12 and np.allclose(poles_211, expected, atol=1e-3)
assert len(poles_011) == 6
amp_211, amp_011 = relative_amplitude((2, 1, 1)), relative_amplitude((0, 1, 1))
assert min(amp_211, amp_011) > 0.05
q_par = np.hypot(2 / a, 1 / c)
tilt_211 = np.degrees(np.arctan(q_par * b))
tilt_011 = np.degrees(np.arctan(b / c))

# ---------- sizes of neglected effects ----------
mismatch_a = 2 * a / (3 * s110) - 1
mismatch_c = c / s112 - 1
beat_c = 1 / abs(1 / c - 1 / s112)
twist, grain, miscut = 0.5, 20.0, 0.3
twisted = axis_azimuths(G, rotation(twist))
assert len(twisted) == 6
pair_split = min(np.diff(twisted))
assert abs(pair_split - 2 * twist) < 1e-3
broadening = np.degrees(1 / (grain * q_par))
terrace = d111 / np.tan(np.radians(miscut))
temperature, nucleus = 773.0, 20.0
kT = const.k * temperature / const.e * 1e3
bias = kT * np.log(2) / nucleus

# ---------- output ----------
print(f"Si lattice parameter: {a_si:.4f} nm")
print(f"Si(111) repeat along [1-10], [11-2]: {s110:.4f}, {s112:.4f} nm")
print(f"film cell a, b, c (rough): {a:.2f}, {b:.2f}, {c:.2f} nm")
print("film sites x, z (rough): Pt 4c", sites[0, [0, 2]], " Si 4c", sites[4, [0, 2]])
print(f"order of Si(111) group: {len(G)} ({count_rotations(G)} rotations)")
print(f"order of film orientation group: {len(F)} ({count_rotations(F)} rotations)")
print(f"order of film group at fixed termination: {len(F_fixed)}")
print(f"order of group of top Si layer alone: {len(G_top)}")
for phi, stabiliser, counted in scan:
    print(f"film azimuth {phi:2d} deg: stabiliser order {stabiliser}, variants {counted}")
print("a-axis azimuths modulo 180 deg:", [round(x, 1) for x in azimuths])
print(f"variants on top Si layer alone: {top_count}")
print(f"interface structures, fixed termination, azimuth 0 deg: {fixed_count}")
print(f"interface structures, fixed termination, azimuth 90 deg: {fixed_count_90}")
print("orbit sizes, miscut toward [11-2]:", split_112)
print("orbit sizes, miscut toward [1-10]:", split_110)
print(f"model energy, largest relative spread over orbit: {same:.1e}")
print(f"model energy, finite-patch change (varies with patch size and shift) for film turned 90 deg: {other:.1e}")
print(f"{{211}} poles: {len(poles_211)}, tilt {tilt_211:.1f} deg")
print("{211} azimuths (deg):", " ".join(f"{x:.1f}" for x in poles_211))
print(f"{{011}} poles: {len(poles_011)}, tilt {tilt_011:.1f} deg")
print("{011} azimuths (deg):", " ".join(f"{x:.1f}" for x in poles_011))
print(f"relative amplitude of 211, 011 (Z-weighted): {amp_211:.2f}, {amp_011:.2f}")
print(f"mismatch of 2a to 3 Si repeats along [1-10]: {100 * mismatch_a:.1f} %")
print(f"mismatch of c to 1 Si repeat along [11-2]: {100 * mismatch_c:.1f} %")
print(f"beat length of c and full Si repeat along [11-2], twice the registry period: {beat_c:.1f} nm")
print(f"assumed twist off the mirror: {twist:.1f} deg, variants {len(twisted)}")
print(f"splitting of each variant pair by twist: {pair_split:.1f} deg")
print(f"{{211}} azimuthal broadening, {grain:.0f} nm grain (estimate): {broadening:.2f} deg")
print(f"Si(111) step height: {d111:.4f} nm")
print(f"terrace width at {miscut:.1f} deg miscut: {terrace:.0f} nm")
print(f"thermal energy at {temperature:.0f} K: {kT:.1f} meV")
print(f"energy bias for 2:1 populations, {nucleus:.0f} nm2 nucleus: {bias:.2f} meV/nm2")
print("PASS")
```

Output:

```
Si lattice parameter: 0.5431 nm
Si(111) repeat along [1-10], [11-2]: 0.3840, 0.6652 nm
film cell a, b, c (rough): 0.56, 0.36, 0.59 nm
film sites x, z (rough): Pt 4c [0.01 0.19]  Si 4c [0.18 0.58]
order of Si(111) group: 6 (3 rotations)
order of film orientation group: 4 (2 rotations)
order of film group at fixed termination: 2
order of group of top Si layer alone: 12
film azimuth  0 deg: stabiliser order 2, variants 3
film azimuth  7 deg: stabiliser order 1, variants 6
film azimuth 15 deg: stabiliser order 1, variants 6
film azimuth 30 deg: stabiliser order 2, variants 3
film azimuth 45 deg: stabiliser order 1, variants 6
film azimuth 60 deg: stabiliser order 2, variants 3
film azimuth 75 deg: stabiliser order 1, variants 6
film azimuth 90 deg: stabiliser order 2, variants 3
a-axis azimuths modulo 180 deg: [0.0, 60.0, 120.0]
variants on top Si layer alone: 3
interface structures, fixed termination, azimuth 0 deg: 6
interface structures, fixed termination, azimuth 90 deg: 3
orbit sizes, miscut toward [11-2]: [1, 2]
orbit sizes, miscut toward [1-10]: [1, 1, 1]
model energy, largest relative spread over orbit: 2.2e-16
model energy, finite-patch change (varies with patch size and shift) for film turned 90 deg: 2.0e-02
{211} poles: 12, tilt 54.9 deg
{211} azimuths (deg): 25.4 34.6 85.4 94.6 145.4 154.6 205.4 214.6 265.4 274.6 325.4 334.6
{011} poles: 6, tilt 31.4 deg
{011} azimuths (deg): 30.0 90.0 150.0 210.0 270.0 330.0
relative amplitude of 211, 011 (Z-weighted): 0.83, 0.71
mismatch of 2a to 3 Si repeats along [1-10]: -2.8 %
mismatch of c to 1 Si repeat along [11-2]: -11.3 %
beat length of c and full Si repeat along [11-2], twice the registry period: 5.2 nm
assumed twist off the mirror: 0.5 deg, variants 6
splitting of each variant pair by twist: 1.0 deg
{211} azimuthal broadening, 20 nm grain (estimate): 0.72 deg
Si(111) step height: 0.3136 nm
terrace width at 0.3 deg miscut: 60 nm
thermal energy at 773 K: 66.6 meV
energy bias for 2:1 populations, 20 nm2 nucleus: 2.31 meV/nm2
PASS
```
